# Critical spin-torque currents of in-plane and perpendicular layers at equal stability: a numerical check

```python
"""
Critical current of a macrospin under spin-transfer torque.

Result under test: the initial state loses stability at
    I_c = (e alpha / (hbar eta)) Ms V (B1 + B2),
with B1, B2 the two transverse stiffness fields. At equal energy barrier and
area, the in-plane / perpendicular ratio is 1 + Bd / (2 Bk).
For the in-plane layer, weak-damping switching needs the larger torque field
    a_star = (2 alpha / pi) sqrt(Bd (Bd + Bk)).

Axes: 1 = hard axis, 2 = second hard axis (film normal of the in-plane layer),
3 = easy axis and initial direction. Fields are in tesla.
bk = easy-axis anisotropy field; bd = demagnetizing field along axis 2
(zero for the perpendicular layer, whose bk is already the net field).
a = spin-torque field, alpha = Gilbert damping, eta = spin efficiency.
Time in the equation of motion is gamma * t, in 1/tesla.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

e, hbar, kB, mu0 = const.e, const.hbar, const.k, const.mu_0
gamma = const.physical_constants["electron gyromag. ratio"][0]


def llgs(m, bk, bd, a, alpha, lam=0.0):
    """Rate of m; lam makes the torque vary as 1/(1 + lam m.p), p = -axis 3."""
    x, y, z = m
    by, bz = -bd * y, bk * z
    s = a / (1 - lam * z)
    tx = -(y * bz - z * by) + s * z * x
    ty = x * bz + s * z * y
    tz = -x * by + s * (z * z - 1)
    n = 1 + alpha * alpha
    return ((tx + alpha * (y * tz - z * ty)) / n,
            (ty + alpha * (z * tx - x * tz)) / n,
            (tz + alpha * (x * ty - y * tx)) / n)


def energy(m, bk, bd):
    """Energy divided by the magnetic moment."""
    return 0.5 * bk * (1 - m[2]**2) + 0.5 * bd * m[1]**2


def eigenvalues(bk, bd, a, alpha, lam=0.0):
    """Linear modes from numerical differentiation of the full equation."""
    h = 1e-4
    jac = np.zeros((2, 2))
    for j in range(2):
        q = [0.0, 0.0]
        q[j] = h
        z = math.sqrt(1 - h * h)
        plus = llgs((q[0], q[1], z), bk, bd, a, alpha, lam)
        minus = llgs((-q[0], -q[1], z), bk, bd, a, alpha, lam)
        jac[:, j] = [(plus[i] - minus[i]) / (2 * h) for i in range(2)]
    return np.linalg.eigvals(jac)


def numerical_threshold(bk, bd, alpha, lam=0.0):
    def growth(a):
        return eigenvalues(bk, bd, a, alpha, lam).real.max()
    return brentq(growth, 0.0, 10 * alpha * (bk + bd), xtol=1e-14)


def numerical_barrier(bk, bd):
    """Lowest crossing of the equator, and highest point of one real path."""
    ang = np.linspace(0, math.pi, 2001)
    zero = 0 * ang
    crossing = energy((np.cos(ang), np.sin(ang), zero), bk, bd).min()
    path_top = energy((np.sin(ang), zero, np.cos(ang)), bk, bd).max()
    assert abs(crossing - path_top) < 1e-10
    return path_top


def shifted(m, k, h):
    return (m[0] + h * k[0], m[1] + h * k[1], m[2] + h * k[2])


def evolve(bk, bd, a, alpha, tilt, total, h):
    """Runge-Kutta run: final m3, lowest m3 and mean energy/barrier at the end."""
    m = (math.sin(tilt), 0.0, math.cos(tilt))
    steps = int(total / h)
    start = 3 * steps // 4
    lowest, mean = 1.0, 0.0
    for n in range(steps):
        k1 = llgs(m, bk, bd, a, alpha)
        k2 = llgs(shifted(m, k1, h / 2), bk, bd, a, alpha)
        k3 = llgs(shifted(m, k2, h / 2), bk, bd, a, alpha)
        k4 = llgs(shifted(m, k3, h), bk, bd, a, alpha)
        m = tuple(m[i] + h / 6 * (k1[i] + 2 * k2[i] + 2 * k3[i] + k4[i])
                  for i in range(3))
        r = math.sqrt(m[0]**2 + m[1]**2 + m[2]**2)
        m = (m[0] / r, m[1] / r, m[2] / r)
        if n >= start:
            lowest = min(lowest, m[2])
            mean += energy(m, bk, bd) / (0.5 * bk)
    return m[2], lowest, mean / (steps - start)


nodes, weights = np.polynomial.legendre.leggauss(400)
phi = (nodes + 1) * math.pi / 4


def balance_field(f, bk, bd, alpha):
    """Torque field whose pumping balances damping on the orbit of energy f."""
    m1 = math.sqrt(f) * np.cos(phi)
    m2 = math.sqrt(f * bk / (bk + bd)) * np.sin(phi)
    m3 = np.sqrt(1 - m1**2 - m2**2)
    m = np.array([m1, m2, m3])
    field = np.array([0 * m1, -bd * m2, bk * m3])
    speed = np.abs(llgs(m, bk, bd, 0.0, 0.0)[0]) / (math.sqrt(f) * np.sin(phi))
    pump = field[2] - (m * field).sum(axis=0) * m3
    loss = (np.cross(m.T, field.T)**2).sum(axis=1)
    return alpha * (weights * loss / speed).sum() / (weights * pump / speed).sum()


# Model parameters
Ms, t, area = 1.0e6, 2.0e-9, 5.0e-15
alpha, eta, Delta, T = 0.01, 0.5, 60.0, 300.0
V = area * t
Eb = Delta * kB * T
bk = 2 * Eb / (Ms * V)
bd = mu0 * Ms
Ki = t * (0.5 * Ms * bk + 0.5 * mu0 * Ms**2)

# The explicit rate obeys the implicit Gilbert equation with the energy's field
rng = np.random.default_rng(4)
for _ in range(20):
    m = rng.normal(size=3)
    m /= np.linalg.norm(m)
    h = 1e-5
    B = -np.array([(energy(m + h * u, bk, bd) - energy(m - h * u, bk, bd))
                   / (2 * h) for u in np.eye(3)])
    rate = np.array(llgs(m, bk, bd, 0.3, 0.2))
    axis = np.array([0.0, 0.0, 1.0])
    rhs = (-np.cross(m, B) + 0.2 * np.cross(m, rate)
           + 0.3 * np.cross(m, np.cross(m, axis)))
    assert np.allclose(rate, rhs, atol=1e-8)

# Instability threshold, also at strong damping and angle-dependent torque
for b, d, al, lam in [(bk, bd, alpha, 0), (bk, 0, alpha, 0),
                      (0.3, 0.8, 0.5, 0), (bk, bd, alpha, 0.4)]:
    formula = al * (2 * b + d) / 2 * (1 - lam)
    assert abs(numerical_threshold(b, d, al, lam) / formula - 1) < 1e-6

# Barrier and interface anisotropy of the perpendicular layer
assert abs(numerical_barrier(bk, bd) * Ms * V / Eb - 1) < 1e-9
assert abs(numerical_barrier(bk, 0.0) * Ms * V / Eb - 1) < 1e-9


def film_energy(theta):
    return (-Ki / t + 0.5 * mu0 * Ms**2) * math.cos(theta)**2


h = 1e-3
curvature = (film_energy(h) - 2 * film_energy(0) + film_energy(-h)) / h**2
assert abs(curvature / (Ms * bk) - 1) < 1e-5


def current_from_torque(a, volume):
    """Angular momentum lost per time at right angles = absorbed spin flux."""
    rate = np.linalg.norm(llgs((1.0, 0.0, 0.0), 0.0, 0.0, a, 0.0)) * gamma
    return (Ms * volume / gamma) * rate / (eta * hbar / (2 * e))


a_in = numerical_threshold(bk, bd, alpha)
a_perp = numerical_threshold(bk, 0.0, alpha)
I_in = current_from_torque(a_in, V)
I_perp = current_from_torque(a_perp, V)
ratio = 1 + bd / (2 * bk)
I_perp_formula = 4 * e * alpha * Eb / (hbar * eta)
assert abs(I_perp / I_perp_formula - 1) < 1e-6
assert abs(I_in / (I_perp_formula * ratio) - 1) < 1e-6
J_in, J_perp = I_in / area, I_perp / area
J_floor = e * alpha * mu0 * Ms**2 * t / (hbar * eta)

# Twice the area at the same barrier halves the anisotropy field
bk2 = 2 * Eb / (Ms * 2 * V)
J_in2 = current_from_torque(numerical_threshold(bk2, bd, alpha), 2 * V) / (2 * area)
J_perp2 = current_from_torque(numerical_threshold(bk2, 0, alpha), 2 * V) / (2 * area)
assert abs(J_in2 / (J_floor + J_perp / 2) - 1) < 1e-6
assert abs(J_perp2 / (J_perp / 2) - 1) < 1e-6

# Frequency at threshold and growth time at twice threshold
freq, tau = {}, {}
for name, d, ac in [("in", bd, a_in), ("perp", 0.0, a_perp)]:
    omega = abs(eigenvalues(bk, d, ac, alpha).imag).max()
    expected = math.sqrt((ac**2 + bk * (bk + d)) / (1 + alpha**2))
    assert abs(omega / expected - 1) < 1e-6
    freq[name] = gamma * omega / (2 * math.pi)
    growth = eigenvalues(bk, d, 2 * ac, alpha).real.max()
    assert abs(growth / (ac / (1 + alpha**2)) - 1) < 1e-5
    tau[name] = 1 / (gamma * growth)

# Energy balance of the in-plane layer from small orbits up to the saddle
a_star = 2 * alpha / math.pi * math.sqrt(bd * (bd + bk))
assert abs(balance_field(1e-6, bk, bd, alpha) / a_in - 1) < 1e-5
assert abs(balance_field(1.0, bk, bd, alpha) / a_star - 1) < 1e-6
scan = [balance_field(f, bk, bd, alpha) for f in np.linspace(0.01, 0.99, 50)]
assert np.all(np.diff(scan) > 0) and scan[-1] < a_star
for f in (0.2, 0.7):
    m3 = np.sqrt(1 - f * np.cos(phi)**2 - f * bk / (bk + bd) * np.sin(phi)**2)
    mean = (weights * (bk * (1 - f) + bd * np.sin(phi)**2) / m3).sum() / 2
    assert abs(balance_field(f, bk, bd, alpha) / (alpha * mean) - 1) < 1e-9

# Full nonlinear motion
perp_below = evolve(bk, 0.0, 0.95 * a_perp, alpha, 0.1, 1.0e5, 4.0)
perp_above = evolve(bk, 0.0, 1.05 * a_perp, alpha, 0.1, 1.0e5, 4.0)
assert perp_below[0] > math.cos(0.1) and perp_above[0] < -0.99
in_low = evolve(bk, bd, 1.05 * a_in, alpha, 0.3, 2.0e4, 0.5)
in_high = evolve(bk, bd, 1.25 * a_in, alpha, 0.3, 2.0e4, 0.5)
assert in_low[1] > 0 and in_low[2] > 0.1 and in_high[0] < -0.99
f_pred = brentq(lambda f: balance_field(f, bk, bd, alpha) - 1.05 * a_in, 1e-4, 0.999)
# Orbit averaging is a weak-damping result, so it is compared at half the damping
weak = evolve(bk, bd, 1.05 * a_in / 2, alpha / 2, 0.3, 4.0e4, 0.5)
assert weak[1] > 0 and abs(weak[2] - f_pred) < 0.05

MAcm2 = 1e10
print(f"Saturation magnetization: {Ms/1e6:.2f} MA/m")
print(f"Thickness: {t*1e9:.1f} nm; area: {area*1e18:.0f} nm^2")
print(f"Damping: {alpha:.3f}; spin efficiency: {eta:.2f}")
print(f"Stability factor: {Delta:.0f} at {T:.0f} K")
print(f"Energy barrier: {Eb:.4e} J")
print(f"Anisotropy field Bk, both layers: {bk*1e3:.2f} mT")
print(f"Demagnetizing field Bd: {bd*1e3:.1f} mT")
print(f"Interface anisotropy needed, perpendicular: {Ki*1e3:.3f} mJ/m^2")
print(f"Threshold torque field, in-plane: {a_in*1e3:.3f} mT")
print(f"Threshold torque field, perpendicular: {a_perp*1e3:.3f} mT")
print(f"Threshold current, in-plane: {I_in*1e6:.1f} uA")
print(f"Threshold current, perpendicular: {I_perp*1e6:.2f} uA")
print(f"Threshold density, in-plane: {J_in/MAcm2:.3f} MA/cm^2 = {J_in:.3e} A/m^2")
print(f"Threshold density, perpendicular: {J_perp/MAcm2:.3f} MA/cm^2 = {J_perp:.3e} A/m^2")
print(f"Threshold ratio in-plane/perpendicular: {I_in/I_perp:.2f}")
print(f"Area-independent part, in-plane density: {J_floor/MAcm2:.3f} MA/cm^2")
print(f"Double area, same barrier, in-plane: {J_in2/MAcm2:.3f} MA/cm^2")
print(f"Double area, same barrier, perpendicular: {J_perp2/MAcm2:.3f} MA/cm^2")
print(f"Frequency at threshold, in-plane: {freq['in']/1e9:.2f} GHz")
print(f"Frequency at threshold, perpendicular: {freq['perp']/1e9:.2f} GHz")
print(f"Growth time at twice threshold, in-plane: {tau['in']*1e9:.2f} ns")
print(f"Growth time at twice threshold, perpendicular: {tau['perp']*1e9:.2f} ns")
print(f"In-plane switching/threshold, orbit average: {a_star/a_in:.3f}")
print(f"In-plane switching density, orbit average: {J_in*a_star/a_in/MAcm2:.2f} MA/cm^2")
print(f"Switching ratio in-plane/perpendicular: {a_star/a_perp:.2f}")
print(f"Perpendicular, 0.95 x threshold, start m3 = {math.cos(0.1):.4f}, final m3: {perp_below[0]:.4f}")
print(f"Perpendicular, 1.05 x threshold, final m3: {perp_above[0]:.4f}")
print(f"In-plane, 1.05 x threshold, lowest late m3: {in_low[1]:.3f}")
print(f"In-plane, 1.05 x threshold, mean energy/barrier: {in_low[2]:.3f}")
print(f"Same at half the damping: {weak[2]:.3f}; orbit average: {f_pred:.3f}")
print(f"In-plane, 1.25 x threshold, final m3: {in_high[0]:.4f}")
print("all good")
```

Running it gives:

```
Saturation magnetization: 1.00 MA/m
Thickness: 2.0 nm; area: 5000 nm^2
Damping: 0.010; spin efficiency: 0.50
Stability factor: 60 at 300 K
Energy barrier: 2.4852e-19 J
Anisotropy field Bk, both layers: 49.70 mT
Demagnetizing field Bd: 1256.6 mT
Interface anisotropy needed, perpendicular: 1.306 mJ/m^2
Threshold torque field, in-plane: 6.780 mT
Threshold torque field, perpendicular: 0.497 mT
Threshold current, in-plane: 412.0 uA
Threshold current, perpendicular: 30.21 uA
Threshold density, in-plane: 8.241 MA/cm^2 = 8.241e+10 A/m^2
Threshold density, perpendicular: 0.604 MA/cm^2 = 6.041e+09 A/m^2
Threshold ratio in-plane/perpendicular: 13.64
Area-independent part, in-plane density: 7.637 MA/cm^2
Double area, same barrier, in-plane: 7.939 MA/cm^2
Double area, same barrier, perpendicular: 0.302 MA/cm^2
Frequency at threshold, in-plane: 7.14 GHz
Frequency at threshold, perpendicular: 1.39 GHz
Growth time at twice threshold, in-plane: 0.84 ns
Growth time at twice threshold, perpendicular: 11.43 ns
In-plane switching/threshold, orbit average: 1.203
In-plane switching density, orbit average: 9.91 MA/cm^2
Switching ratio in-plane/perpendicular: 16.41
Perpendicular, 0.95 x threshold, start m3 = 0.9950, final m3: 1.0000
Perpendicular, 1.05 x threshold, final m3: -1.0000
In-plane, 1.05 x threshold, lowest late m3: 0.712
In-plane, 1.05 x threshold, mean energy/barrier: 0.494
Same at half the damping: 0.493; orbit average: 0.493
In-plane, 1.25 x threshold, final m3: -1.0000
all good
```
